# Magnetic dipole lines within one LS term: two derivations

## What symmetry fixes

To first order in a uniform magnetic field an atom couples through its angular momenta, so the strength of a magnetic dipole (M1) line is $\mu_B^2$ times a pure number. If orbital and spin angular momentum are separately conserved, that number depends on $L$, $S$ and $J$ alone, and no radial integral enters.

Symmetry says more about the line from $J$ to $J-1$. The total $\mathbf J=\mathbf L+\mathbf S$ cannot change $J$, so between different levels the matrix elements of $\mathbf L$ are minus those of $\mathbf S$. The strength is therefore symmetric under exchange of $L$ and $S$. A formula that remains valid at the ends of the range $|L-S|\le J\le L+S$ must also vanish at $J=|L-S|$, where the lower level is missing, and at $J=L+S+1$, where the upper one is. These requirements suggest the factors $J^2-(L-S)^2$ and $(L+S+1)^2-J^2$. They do not fix what multiplies them. The result derived below is

$$
\mathcal S_J=\frac{[J^2-(L-S)^2]\,[(L+S+1)^2-J^2]}{4J}
\quad\text{in units of }\mu_B^2 .\tag{1}
$$

## The operator and the selection rule

Angular momenta are in units of $\hbar$, and the electron charge is $-e$ with $e>0$. For a uniform field $\mathbf B$ take $\mathbf A=\tfrac12\mathbf B\times\mathbf r$. The part of the kinetic energy linear in the field is

$$
\frac{e}{m_e}\mathbf A\cdot\mathbf p=\frac{e}{2m_e}\mathbf B\cdot(\mathbf r\times\mathbf p)=\mu_B\,\mathbf B\cdot\mathbf l,\qquad \mu_B=\frac{e\hbar}{2m_e}.
$$

The spin adds $g_s\mu_B\mathbf B\cdot\mathbf s$. Summed over electrons, the coupling is $-\mathbf m\cdot\mathbf B$ with

$$
\mathbf m=-\mu_B(\mathbf L+g_s\mathbf S),\qquad g_s=2 .
$$

A uniform field is adequate when the wavelength is much larger than the atom. Relativistic corrections to $\mathbf m$ are left out.

Let $H_0$ contain the kinetic energy, the attraction to a fixed nucleus and the Coulomb repulsion, with no spin-dependent part. Rotating all positions together leaves $H_0$ unchanged, and so does rotating all spins together. Hence $[H_0,\mathbf L]=[H_0,\mathbf S]=0$. For eigenstates $a$ and $b$ of $H_0$,

$$
0=\langle a|[H_0,\mathbf L+2\mathbf S]|b\rangle=(E_a-E_b)\langle a|\mathbf L+2\mathbf S|b\rangle ,
$$

so the matrix element vanishes if the energies differ.

Equal energies need a second argument. Each eigenspace of $H_0$ can be divided into orthogonal multiplets of $(2L+1)(2S+1)$ states, each carried into itself by all components of $\mathbf L$ and $\mathbf S$. Such a multiplet is an LS term. Since $\mathbf L+2\mathbf S$ does not lead out of it, two terms are unconnected even if they are degenerate or have the same $L$ and $S$. The $1s$ and $2s$ states of hydrogen are an example: both are $^2S$ terms, and this operator has no element between them.

The selection rule has an awkward consequence. With $H_0$ alone all levels of a term have the same energy, so the permitted transitions have zero frequency. A real line requires a spin-dependent interaction that splits the levels. We take spin-orbit coupling $H_{so}$, whose size is measured by a constant $\zeta$. Let $\zeta$ be small compared with the distances between terms. Because $H_{so}$ commutes with $\mathbf J$, and each $J$ occurs once in a term, the zeroth-order states are $|LSJM\rangle$. Their first-order energies generally depend on $J$. In some terms, such as the $^2D$ and $^2P$ terms of a half-filled $p^3$ shell, the first-order shifts vanish and any splitting begins at higher order. Equation (1) refers to these states, with the frequency taken from the split energies.

The line strength is defined as

$$
\mathcal S_J=\sum_{i=x,y,z}\ \sum_{M,M'}\big|\langle J-1,M'|(\mathbf L+2\mathbf S)_i|JM\rangle\big|^2 .
$$

Since $\mathbf L+2\mathbf S=\mathbf J+\mathbf S$ and $\mathbf J$ is diagonal in $J$, we may replace $\mathbf L+2\mathbf S$ by $\mathbf S$ here. For general $g_s$ the operator is $\mathbf J+(g_s-1)\mathbf S$, and the strength is multiplied by $(g_s-1)^2$. The free-electron value of $g_s$ makes this factor 1.0046. With $g_s=1$ the moment would be parallel to $\mathbf J$, and there would be no line at all.

## First derivation: moments of the spin operator

Write $X=S(S+1)$ and $\Lambda=L(L+1)$. Acting on a state of angular momentum $J$, the vector operator $\mathbf S$ combines angular momentum 1 with $J$, so it reaches at most $J-1$, $J$ and $J+1$. Let $P_{J'}$ project on the level $J'$ of the term. The operator $\sum_iS_iP_{J'}S_i$ is a rotational scalar, so within the level $J$ it is a number, independent of $M$:

$$
w_{J'}=\sum_i\sum_{M'}|\langle J'M'|S_i|JM\rangle|^2 .
$$

Call the three numbers $w_-$, $w_0$ and $w_+$, with $w=0$ for a missing level. Summing over the $2J+1$ values of $M$ gives $\mathcal S_J=(2J+1)w_-$. Three relations determine the three unknowns. We take $J\ge1$, as a lower level $J-1$ requires.

**Sum of the weights.** The levels are complete within the term, so $\sum_{J'}P_{J'}=1$ and

$$
w_-+w_0+w_+=\Big\langle\sum_iS_iS_i\Big\rangle=X. \tag{2}
$$

**Diagonal weight.** The matrices acting on the $2J+1$ states of one level transform like the product of two angular momenta $J$, which contains each total from 0 to $2J$ once. They therefore contain one vector, up to a factor, and $\mathbf J$ is that vector. Within the level, $\mathbf S=c\,\mathbf J$. Multiplying by $\mathbf J$, which does not leave the level, gives $\mathbf S\cdot\mathbf J=c\,J(J+1)$. The value of $\mathbf S\cdot\mathbf J$ follows from squaring $\mathbf J=\mathbf L+\mathbf S$:

$$
b=\mathbf L\cdot\mathbf S=\tfrac12[J(J+1)-\Lambda-X],\qquad
a=\mathbf S\cdot\mathbf J=X+b .
$$

Thus $c=a/[J(J+1)]$, and

$$
w_0=c^2J(J+1)=\frac{a^2}{J(J+1)} . \tag{3}
$$

**Weighted sum.** Consider $\sum_iS_i\mathbf J^2S_i$. Inserting the levels next to $\mathbf J^2$ gives $\sum_{J'}J'(J'+1)w_{J'}$. The same operator can be evaluated directly from $\mathbf J^2=\mathbf L^2+\mathbf S^2+2\mathbf L\cdot\mathbf S$. The first two parts are numbers and give $X(\Lambda+X)$. For the third we need, with repeated indices summed,

$$
S_iS_kS_i=(S_kS_i+i\epsilon_{ikl}S_l)S_i
=XS_k+i\epsilon_{kli}S_lS_i=XS_k+i(iS_k)=(X-1)S_k ,
$$

where $\mathbf S\times\mathbf S=i\mathbf S$ was used. Therefore

$$
\sum_{J'}J'(J'+1)w_{J'}=X(\Lambda+X)+2(X-1)b=XJ(J+1)-2b,
$$

because $\Lambda+X+2b=J(J+1)$. Now subtract $J(J+1)$ times (2). The weight $w_0$ drops out. The coefficient of $w_-$ becomes $(J-1)J-J(J+1)=-2J$, and that of $w_+$ becomes $(J+1)(J+2)-J(J+1)=2(J+1)$. Division by $-2$ leaves

$$
Jw_--(J+1)w_+=b. \tag{4}
$$

**Elimination.** From (2) and (3), $w_+=X-a^2/[J(J+1)]-w_-$. Substitution in (4) gives

$$
(2J+1)w_-=b+(J+1)X-\frac{a^2}{J}=a+JX-\frac{a^2}{J},
$$

where the last form uses $b=a-X$. The left side is $\mathcal S_J$. Multiplying by $4J$ and completing the square in $2a$,

$$
4J\mathcal S_J=2J(2a)-(2a)^2+4J^2X
=J^2(1+4X)-(2a-J)^2 .
$$

Here $1+4X=(2S+1)^2$, and $2a-J=J^2+D$ with $D=X-\Lambda=(S-L)(S+L+1)$. The difference of squares factorizes:

$$
4J\mathcal S_J=\big[J^2+(2S+1)J+D\big]\big[-J^2+(2S+1)J-D\big].
$$

The first bracket equals $(J+S-L)(J+S+L+1)$, since the two constants $S-L$ and $S+L+1$ have sum $2S+1$ and product $D$. Changing the sign of $J$ in this identity shows that the second bracket is $(J+L-S)(L+S+1-J)$. Hence

$$
4J\mathcal S_J=(J+S-L)(J+L-S)(L+S+1-J)(L+S+1+J),
$$

which is (1).

## Second derivation: the state of highest projection

This route calculates one matrix element from explicit states and obtains the rest by rotation. Assume that both $J$ and $J-1$ occur in the term. Let $|J,J\rangle$ denote the state with $M=J$, and use $S_+=S_x+iS_y$ and $J_+=L_++S_+$.

The vector $S_+|J-1,J-1\rangle$ has projection $J$. Since $J_+$ commutes with $S_+$ and annihilates $|J-1,J-1\rangle$, it annihilates this vector as well. A vector with projection $J$ that cannot be raised has total angular momentum $J$. Thus

$$
S_+|J-1,J-1\rangle=\kappa|J,J\rangle . \tag{5}
$$

**Components of the highest state.** Expand $|J,J\rangle=\sum_m c_m|m,J-m\rangle$, where the labels are the projections of $\mathbf L$ and $\mathbf S$. The condition $J_+|J,J\rangle=0$, read off for the component $|m+1,J-m\rangle$, is

$$
\sqrt{(L-m)(L+m+1)}\;c_m+\sqrt{(S-J+m+1)(S+J-m)}\;c_{m+1}=0 .
$$

It fixes the ratio $|c_{m+1}|^2/|c_m|^2$, which is satisfied by

$$
|c_m|^2=\frac1{N_J}\,\frac{(L+m)!\,(S+J-m)!}{(L-m)!\,(S-J+m)!} .
$$

To find $N_J$, put $p=L-m$, $n=L+S-J$, $u=J+L-S$ and $v=J+S-L$. Then $L+m=u+n-p$, $S+J-m=v+p$ and $S-J+m=n-p$, so that

$$
N_J=\sum_{p=0}^{n}\frac{(u+n-p)!\,(v+p)!}{(n-p)!\,p!}
=u!\,v!\sum_{p=0}^{n}\binom{u+n-p}{n-p}\binom{v+p}{p}.
$$

The binomials are the coefficients of $t^{n-p}$ in $(1-t)^{-u-1}$ and of $t^p$ in $(1-t)^{-v-1}$. The sum is therefore the coefficient of $t^n$ in $(1-t)^{-u-v-2}$. With $u+v=2J$ and $2J+n=L+S+J$,

$$
N_J=u!\,v!\,\frac{(L+S+J+1)!}{n!\,(2J+1)!} .
$$

The component with $m=L$ has $p=0$ and $u+n=2L$. Its weight is

$$
|c_L^{(J)}|^2=\frac{(2L)!\,v!}{n!\,N_J}=\frac{(2L)!\,(2J+1)!}{u!\,(L+S+J+1)!} .
$$

**The matrix element.** Compare the components with $m=L$ on both sides of (5). On the left, $S_+$ raises the spin projection from $J-1-L$ to $J-L$, with squared factor

$$
(S-J+1+L)(S+J-L)=(n+1)v .
$$

Replacing $J$ by $J-1$ changes $u$ to $u-1$ in the weight, so

$$
\kappa^2=(n+1)v\,\frac{|c_L^{(J-1)}|^2}{|c_L^{(J)}|^2}
=\frac{uv\,(n+1)(L+S+J+1)}{2J(2J+1)} , \tag{6}
$$

with the phase of $|J,J\rangle$ chosen to make $\kappa$ real.

**From one element to the line strength.** Let $g(M)=\langle J,M+1|S_+|J-1,M\rangle$. Taking $J_+S_+=S_+J_+$ between $\langle J,M+2|$ and $|J-1,M\rangle$ gives

$$
\sqrt{(J-M-1)(J+M+2)}\;g(M)=\sqrt{(J-1-M)(J+M)}\;g(M+1).
$$

For $M<J-1$ the common factor cancels, and $|g(M+1)|^2/|g(M)|^2=(J+M+2)/(J+M)$. This ratio is reproduced by $|g(M)|^2=C(J+M)(J+M+1)$. Equation (5) says that $|g(J-1)|^2=\kappa^2$, so $C=\kappa^2/[(2J-1)2J]$. With $k=J+M$,

$$
\sum_M|g(M)|^2=C\sum_{k=1}^{2J-1}k(k+1)
=C\,\frac{(2J-1)(2J)(2J+1)}3=\frac{2J+1}{3}\kappa^2 .
$$

The same sum is related to $\mathcal S_J$ by isotropy. The array $T_{ij}=\mathrm{Tr}(P_JS_iP_{J-1}S_j)$ is unchanged by rotations, so $T_{ij}=\delta_{ij}\mathcal S_J/3$. Since $S_+$ has an $x$ and a $y$ part, and the cross terms vanish,

$$
\sum_M|g(M)|^2=T_{xx}+T_{yy}=\tfrac23\mathcal S_J .
$$

Equating the two results gives $\mathcal S_J=\tfrac12(2J+1)\kappa^2$. Inserting (6),

$$
\mathcal S_J=\frac{uv\,(n+1)(L+S+J+1)}{4J} .
$$

Because $uv=J^2-(L-S)^2$ and $(n+1)(L+S+1+J)=(L+S+1)^2-J^2$, this is again (1).

## What each derivation assumes

Both derivations assume one LS multiplet and an operator that differs from $\mathbf S$ by a multiple of $\mathbf J$. Neither refers to the radial wavefunctions or to the number of electrons.

The first uses commutators, the values of $\mathbf L^2$ and $\mathbf S^2$, and the uniqueness of a vector operator within a level. It needs no phases or coupling coefficients, and it treats missing levels by setting their weights to zero. It gives totals over $M$.

The second needs both levels to exist and uses their explicit highest states. In return it gives individual matrix elements, and its factors appear without a final factorization. The factor $v(n+1)$ comes from raising the spin, while $u(L+S+J+1)$ comes from the change in weight of the component with $m=L$.

For large angular momenta the result has a geometrical meaning. Regard $L$, $S$ and $J$ as the sides of a triangle of area $K$. Heron's formula gives $16K^2=[J^2-(L-S)^2][(L+S)^2-J^2]$, while $K=\tfrac12JS_\perp$, with $S_\perp$ the part of $\mathbf S$ perpendicular to $\mathbf J$. To leading order, then, $\mathcal S_J\simeq JS_\perp^2$, provided $L+S-J\gg1$. The ratio of (1) to this estimate is $[(L+S+1)^2-J^2]/[(L+S)^2-J^2]$, so the estimate fails near $J=L+S$, where the triangle is flat but the line remains. The line comes from the part of the magnetic moment that precesses about $\mathbf J$.

## When terms mix

Spin-orbit coupling corrects a state of one term by

$$
|a\rangle=|a_0\rangle+\sum_k|k\rangle\frac{\langle k|H_{so}|a_0\rangle}{E_a-E_k}+\dots,
$$

where $k$ runs over other terms. Between two terms that $H_{so}$ connects directly, the M1 amplitude can now be linear in $\zeta$, and the strength is then of order $\zeta^2$. Since $H_{so}$ changes $L$ and $S$ by at most one unit, other pairs, such as $^4F$ and $^4P$ of a $d^3$ shell, start at a higher order. Inside a term the linear correction vanishes: $\mathbf L+2\mathbf S$ keeps $|a_0\rangle$ in its term, and the admixed states lie outside. These strengths therefore also change first at order $\zeta^2$. The expansion fails when terms that mix lie within about $\zeta$ of each other.

A model of three $d$ electrons illustrates the effect for one chosen strength of the coupling. Its Coulomb repulsion has Slater integrals $F^2$ and $F^4=0.6F^2$, and its spin-orbit coupling is $H_{so}=\zeta\sum_i\mathbf l_i\cdot\mathbf s_i$. For $\zeta=0.004F^2$ the three lines of the ground term compare as follows, in $\mu_B^2$.

| $^4F$ line | Equation (1) | With mixing |
|---|---:|---:|
| 5/2 to 3/2 | 9.600 | 9.594 |
| 7/2 to 5/2 | 12.857 | 12.849 |
| 9/2 to 7/2 | 10.000 | 9.994 |

The changes are below 0.1 % of the pure-term strengths. The total strength from $^4F$ to all other terms is $0.037\,\mu_B^2$. At weaker coupling, doubling $\zeta$ multiplies the changes inside the term by 3.999 and the strength leaving it by 4.003, as the quadratic laws require. Without spin-orbit coupling, the calculation also confirms that $\mathbf L+2\mathbf S$ connects neither the two $^2D$ terms of this model nor its degenerate $^2P$ and $^2H$ terms.

## Emission rate

One field mode in a volume $V$ has zero-point energy $\hbar\omega/2$, half of it magnetic. At the atom the field operator of the mode has the form $B_0(a+a^\dagger)$ up to phases, so its vacuum mean square is $B_0^2$ and its matrix element for creating one photon has magnitude $B_0$. Hence $VB_0^2/(2\mu_0)=\hbar\omega/4$, so $B_0^2=\mu_0\hbar\omega/(2V)$. For each polarization, the number of modes per unit energy and solid angle is $V\omega^2/[(2\pi c)^3\hbar]$. With $\hat{\mathbf b}$ the direction of the magnetic field and $\mathbf m_{fi}$ the matrix element of $\mathbf m$, the golden rule gives

$$
\frac{dA}{d\Omega}=\frac{2\pi}{\hbar}\,\frac{\mu_0\hbar\omega}{2V}\,\frac{V\omega^2}{(2\pi c)^3\hbar}\,|\hat{\mathbf b}\cdot\mathbf m_{fi}|^2
=\frac{\mu_0\omega^3}{8\pi^2\hbar c^3}|\hat{\mathbf b}\cdot\mathbf m_{fi}|^2 .
$$

The two polarizations add to the part of $|\mathbf m_{fi}|^2$ transverse to the photon direction. Its integral over angles is $\tfrac{8\pi}{3}|\mathbf m_{fi}|^2$. Summing over the lower states gives $\mu_B^2\mathcal S_J/(2J+1)$ for every upper $M$, so if $J$ is the upper level,

$$
A=\frac{\mu_0\omega^3\mu_B^2}{3\pi\hbar c^3}\,\frac{\mathcal S_J}{2J+1}. \tag{7}
$$

## Scandium

The scandium configuration $3d\,4s^2$ forms a $^2D$ term. Its closed shells have no orbital or spin angular momentum, so $L=2$ and $S=\tfrac12$ come from the $3d$ electron. For $J=\tfrac52$,

$$
\mathcal S_{5/2}=\frac{\left(\frac{25}{4}-\frac94\right)\left(\frac{49}{4}-\frac{25}{4}\right)}{4\cdot\frac52}
=\frac{4\cdot6}{10}=2.4 .
$$

The frequency needs a model of the atom. A restricted Hartree-Fock calculation in the def2-TZVP basis supplies the density of the core $[\mathrm{Ar}]4s^2$, and the $3d$ orbital is calculated in the field of this frozen core. If $Q(r)$ core electrons lie within radius $r$, Gauss's law gives the slope of the electron's electrostatic potential energy as $(Z-Q)/r^2$ in atomic units. The spin-orbit operator $\tfrac12\alpha^2r^{-1}(dV/dr)\,\mathbf l\cdot\mathbf s$, with $\alpha$ the fine-structure constant, then has the strength

$$
\zeta=\frac{\alpha^2}{2}\left\langle\frac{Z-Q(r)}{r^3}\right\rangle .
$$

The average is 13.15 bohr$^{-3}$, which gives $\zeta=76.9$ cm$^{-1}$. Other triple- and quadruple-zeta bases put the average between 13.10 and 13.22 bohr$^{-3}$, so $\zeta$ and the splitting below are converged in the basis to about 0.5 % and the rate to about 1.5 %. Since $\mathbf l\cdot\mathbf s=\tfrac12[J(J+1)-6-\tfrac34]$ equals $1$ for $J=\tfrac52$ and $-\tfrac32$ for $J=\tfrac32$, the level $J=\tfrac52$ is the higher one, by

$$
\Delta\tilde\nu=\tfrac52\zeta=\tfrac52\times76.9\ \mathrm{cm^{-1}}\approx192\ \mathrm{cm^{-1}} .
$$

The wavelength is about 52 micrometres.

For a splitting of 100 cm$^{-1}$, equation (7) gives $A=1.079\times10^{-5}$ s$^{-1}$. Scaling with the cube of the frequency,

$$
A\approx1.079\times10^{-5}\,(192.15/100)^3\ \mathrm{s^{-1}}\approx7.7\times10^{-5}\ \mathrm{s^{-1}} .
$$

The corresponding lifetime, $1/A$, is about 3.6 hours if M1 emission is the only decay.

The strength 2.4 holds for any pure $^2D$ term with $g_s=2$. The rate is less secure, because this model leaves out exchange and spin-other-orbit contributions to $\zeta$, relaxation of the core, and correlation. The first two omissions are large and of opposite sign. In the same basis, the mean-field exchange and spin-other-orbit terms lower the splitting to about 153 cm$^{-1}$, relaxing the orbitals in the neutral atom raises it to about 237 cm$^{-1}$, and both together give about 190 cm$^{-1}$. The model value thus rests on a cancellation. A small relative error in the splitting becomes three times as large in $A$. The digits above are those of the model, with 192.15 cm$^{-1}$ its unrounded splitting. The observed splitting is near 168 cm$^{-1}$, so the model rate is too high, and its lifetime too short, by a factor of about $(192/168)^3\approx1.5$.

## Calculated quantities

```
LINE STRENGTHS FROM THE CLOSED FORM (mu_B^2)
  2P 3/2-1/2: 1.333333
  3P 1-0: 2.000000
  3P 2-1: 2.500000
  2D 5/2-3/2: 2.400000
Lines checked with explicit matrices: 53
Largest deviation: 2.8e-14 mu_B^2
Factor (g_s-1)^2 for the free-electron g_s: 1.004644
THREE d ELECTRONS, ENERGIES IN UNITS OF F2
F4: 0.6 F2; number of states: 120
Distinct energies without spin-orbit: 7
Largest L+2S element between energies: 1.2e-13
Largest sum l.s element between energies: 1.549
Strength between the two 2D terms: 4.6e-30 mu_B^2
Strength between degenerate 2P and 2H: 3.2e-29 mu_B^2
4F lines: closed form, then d^3 states at zeta=0.004 F2
  4F 5/2-3/2: 9.600000, 9.593649 mu_B^2
  4F 7/2-5/2: 12.857143, 12.848793 mu_B^2
  4F 9/2-7/2: 10.000000, 9.993501 mu_B^2
4F to all other terms, same zeta: 0.037241 mu_B^2
Doubling zeta from 0.0002 to 0.0004 F2 multiplies
  the change of the 4F lines by 3.999
  the strength to other terms by 4.003
Sc 3d 4s^2 2D, J=5/2 -> 3/2
Basis: def2-TZVP; core electrons: 20.0000
3d orbital energy: -0.22398 hartree
<r^-3> of 3d: 1.1686 bohr^-3
<(Z-Q)/r^3> of 3d: 13.1525 bohr^-3
Effective charge (ratio): 11.255
Spin-orbit constant zeta: 76.86 cm^-1
Fine-structure splitting: 192.15 cm^-1
Wavelength: 52.04 micrometre
Line strength: 2.4000 mu_B^2
Emission rate A: 7.6542e-05 s^-1
Radiative lifetime: 1.3065e+04 s
  = 3.63 hours
A at a splitting of 100 cm^-1: 1.0789e-05 s^-1
```
